## Appendix: The infinite-temperature assumption in the avalanche criterion

An ergodic grain in a localised spin system absorbs a neighbouring spin when the matrix element of its coupling to that spin is at least as large as the grain's level spacing. The usual form of the criterion gives each absorbed spin an entropy of $\ln 2$, which is its value at infinite temperature. This appendix keeps the temperature finite. In one dimension the critical decay length then shifts. On the square lattice every finite decay length stays unstable, and the size of the grain that starts the avalanche shifts instead.

### Model and conventions

Spins 1/2 sit on the sites of a lattice with unit spacing. Spin $i$ has the energy $h_i\sigma_i^z/2$, with $h_i$ drawn independently and uniformly from $[-W,W]$. Outside the grain the spins are localised bits. A bit at distance $r$ from the original grain couples to it with the amplitude $J e^{-r/\xi}$, where $\xi$ is the decay length of the amplitude, not of its square. On the square lattice, $r$ counts nearest-neighbour steps.

The derivation uses these premises:

- The grain acts as a random matrix, and it remains one after each absorption.
- Grain and surroundings have the energy density that belongs to one temperature $T$.
- The entropy $S$ of a grain of $N$ spins is $N\bar s$, where $\bar s$ is the entropy of a free spin in its field, averaged over the fields.
- The level spacing is $w e^{-S}$, with an energy $w$ that depends on neither $N$ nor $T$.

### Where the assumption enters

Let the coupling act on the grain through an operator whose square is the identity. Its squared matrix elements out of any one state then sum to one. A random-matrix grain spreads this weight evenly over about $e^S$ states, so a typical element has the size $e^{-S/2}$.

Flipping the bit changes the grain energy by some $\omega$, from $E-\omega/2$ to $E+\omega/2$. The spacing used for comparison is the geometric mean of the spacings at these two energies. If $S$ is linear in energy over this interval, the terms $\pm\omega/(2k_BT)$ cancel in the mean, which equals $w e^{-S(E)}$. The ratio of matrix element to spacing is therefore

$$
G=\frac{J e^{-r/\xi}e^{-S/2}}{w e^{-S}}=g\,e^{-r/\xi}e^{N\bar s/2},\qquad g=\frac{J}{w}.
$$

The bit is absorbed if $G\ge 1$. Setting $\bar s=\ln 2$ turns the last factor into $2^{N/2}$, and this is the step at which infinite temperature enters.

In a chain that has absorbed $r$ spins on each side, $N=N_0+2r$, and $\ln G$ has the slope $\bar s-1/\xi$ in $r$. The avalanche keeps growing if $\xi>1/\bar s$. For growth on one side, $N=N_0+r$ and the condition is $\xi>2/\bar s$. At infinite temperature these bounds are $1/\ln 2$ and $2/\ln 2$.

### The entropy at finite temperature

With $x=h/(2k_BT)$, the two states of a free spin have the probabilities $e^{\pm x}/(2\cosh x)$. The entropy in units of $k_B$ is

$$
s(x)=\ln(2\cosh x)-x\tanh x=\ln 2-\frac{x^2}{2}+\frac{x^4}{4}-\dots
$$

Let $b=W/(k_BT)$. The uniform distribution of fields gives $\langle x^2\rangle=b^2/12$ and $\langle x^4\rangle=b^4/80$, hence

$$
\bar s=\ln 2-\frac{b^2}{24}+\frac{b^4}{320}-\dots
$$

The average can also be done in closed form. With $a=b/2$ and the dilogarithm $\mathrm{Li}_2$,

$$
\bar s=\frac{1}{a}\left[a^2+\frac{\pi^2}{12}+\mathrm{Li}_2\!\left(-e^{-2a}\right)\right]-\ln(2\cosh a).
$$

Since $s'(x)=-x/\cosh^2x$, the entropy falls as $b$ rises. It stays positive at every $T>0$, because both states of each spin keep a nonzero probability.

For the chain with growth on both sides, the critical decay length becomes

$$
\xi_c=\frac{1}{\bar s}=\frac{1}{\ln 2}+\frac{b^2}{24(\ln 2)^2}+O(b^4).
$$

### The square lattice

Let the original grain be the ball of all sites within $m$ steps of a centre. Summing its columns shows that a ball of radius $n$ contains

$$
N(n)=2n^2+2n+1
$$

sites. Suppose the grain has grown to radius $n\ge m$. The next shell lies at distance $r=n-m+1$ from the original grain, and it is tested against the $N(n)$ spins already inside. The logarithm of the ratio is

$$
\Lambda(n)=\ln g-\frac{n-m+1}{\xi}+\bar s\left(n^2+n+\frac12\right).
$$

From one shell to the next it changes by

$$
\Lambda(n+1)-\Lambda(n)=2\bar s(n+1)-\frac{1}{\xi}.
$$

For any $\xi>0$ and $\bar s>0$ this increment becomes positive at large $n$ and then keeps growing. The avalanche can therefore stall only at small radii, and a large enough original grain avoids the stall.

To find the required size, treat $n$ as a real variable. The minimum of $\Lambda$ lies at $n_*=1/(2\bar s\xi)-1/2$ and has the value

$$
\Lambda(n_*)=\ln g+\frac{m-\frac12}{\xi}+\frac{\bar s}{4}-\frac{1}{4\bar s\xi^2}.
$$

Setting it to zero gives the threshold radius

$$
M_c=\frac12+\frac{1}{4\bar s\xi}-\frac{\bar s\xi}{4}+\xi\ln\frac1g .
$$

A ball with integer radius $m\ge M_c$ passes every shell, because $\Lambda$ is then nonnegative for all $n$. If $M_c\le n_*$, the minimum lies on the path of a grain that starts at the threshold.

Such grains occur in an infinite sample if each site independently has a probability $p>0$ of being of a kind that makes a ball of such sites ergodic. The sample holds infinitely many disjoint balls of any fixed radius, each with the same positive probability of being ergodic, so at least one is ergodic with probability one. Under these premises every finite $\xi>0$ is unstable on the square lattice, at every $T>0$ as well as at infinite temperature.

### The first correction

Lowering $\bar s$ raises the threshold radius, since

$$
-\frac{\partial M_c}{\partial\bar s}=\frac{1}{4\bar s^2\xi}+\frac{\xi}{4}>0.
$$

Inserting the first entropy correction, $b^2/24$, gives

$$
\Delta M_c=\frac{b^2}{24}\left[\frac{1}{4\xi(\ln 2)^2}+\frac{\xi}{4}\right]+O(b^4).
$$

The correction is quadratic in $W/(k_BT)$. At small $\xi$ the first term in the bracket dominates, and the shift grows as $1/\xi$.

### Size of the correction

Take a model lattice with the assumed values $\xi=$ 0.2 lattice spacings and $g=$ 0.1. The table compares the full shift of $M_c$, found with the closed form of $\bar s$, with the first correction at three assumed values of $b$. The last column gives the smallest integer radius for which $\Lambda(n)\ge0$ at every integer $n\ge m$.

| $b=W/(k_BT)$ | $\bar s$ | $M_c$ | Full shift | First correction | Smallest $m$ |
|---|---|---|---|---|---|
| 0 | 0.693 | 2.73 | 0 | 0 | 3 |
| 0.5 | 0.683 | 2.76 | 0.0275 | 0.0276 | 3 |
| 1 | 0.654 | 2.84 | 0.109 | 0.110 | 3 |
| 2 | 0.565 | 3.15 | 0.417 | 0.442 | 4 |

At $b=$ 1 the full shift is 4.0 percent of the infinite-temperature radius. In all three rows the first correction slightly exceeds the full shift.

The original grain has an integer radius, so a smooth shift of $M_c$ acts through a step. For $m=3$ the most demanding shell is the one tested at $n=4$, where $r=2$. The ball of radius 3 therefore starts an avalanche as long as

$$
\bar s\ge\frac{2}{N(4)}\left(\ln\frac1g+\frac{2}{\xi}\right).
$$

The right-hand side equals 0.600, and $\bar s$ falls to this value at $b=$ 1.64. Keeping just the $b^2$ term of the entropy would place the step at $b=$ 1.49. Beyond the step, up to at least $b=$ 2, the smallest sufficient ball has radius 4. It contains 41 spins instead of 25.

This step has a large effect on how rare the starting grains are. A ball of $N$ sites is ergodic with probability $p^N$, so one such ball is expected per $p^{-N}$ sites, edges aside. With an assumed $p=$ 0.5, the number of sites per starting grain rises from 3.36 × 10⁷ to 2.20 × 10¹², a factor of 6.55 × 10⁴.

For comparison, the two-sided chain at $b=$ 1 has its critical decay length moved from 1.44 to 1.53 lattice spacings. There the finite temperature changes which values of $\xi$ are unstable. On the square lattice it changes how large, and hence how rare, the starting grain must be.